# No Lifshitz invariant for the X-point order parameter of tetragonal hafnia: verification in Python

```python
# Result under test: the three-arm X-point order parameter Q=(Qx,Qy,Qz) of
# tetragonal hafnia (parent: cubic fluorite) has no Lifshitz invariant
# Qi dQj - Qj dQi. Cross-arm terms change sign under fcc translations;
# same-arm terms Qi dQi are total derivatives.
# Qi: amplitude (angstrom) of oxygen columns along i moving along i.
# lam: quadratic coefficient per oxygen (eV/A^2); g: gradient stiffness (eV);
# beta: quartic coefficient (eV/A^4); h=a/2: oxygen spacing (A).
# Model parameters are rough values in the regime of hafnia, not fitted data.
from itertools import permutations, product
import numpy as np
import sympy as sp
from scipy import constants as sc

# ---------- symmetry matrices from the actual oxygen patterns ----------
sites = np.array(list(product((0.25, 0.75), repeat=3)))
signs = np.rint(np.sin(2 * np.pi * sites))
patterns = np.zeros((3, 8, 3))
for i in range(3):
    j, k = [m for m in range(3) if m != i]
    patterns[i, :, i] = signs[:, j] * signs[:, k]
site_index = {tuple(int(v) for v in np.rint(4 * p)): n
              for n, p in enumerate(sites)}


def represent(R, t):
    """Matrix of the space-group operation (R|t) on (Qx,Qy,Qz)."""
    dest = []
    for p in sites:
        new = np.rint(4 * (R @ p + t)).astype(int) % 4
        dest.append(site_index[tuple(int(v) for v in new)])
    moved = np.zeros_like(patterns)
    moved[:, dest, :] = patterns @ R.T
    M = np.einsum('bsc,asc->ba', patterns, moved) / 8
    assert np.allclose(np.einsum('ba,bsc->asc', M, patterns), moved)
    return M


rotations = []
for perm in permutations(range(3)):
    for sg in product((1, -1), repeat=3):
        R = np.zeros((3, 3))
        for row in range(3):
            R[row, perm[row]] = sg[row]
        rotations.append(R)
shifts = [np.array(t) for t in
          [(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)]]
unit = np.eye(3)
polar = [R for R in rotations if R[2, 2] == 1]          # C4v, field along z


def group(point_ops, translations):
    return [(R, represent(R, t)) for R in point_ops for t in translations]


def lifshitz_count(ops):
    """Invariants in (antisymmetric square of Q) x (gradient vector)."""
    total = sum(0.5 * (np.trace(M)**2 - np.trace(M @ M)) * np.trace(R)
                for R, M in ops) / len(ops)
    assert abs(total - round(total)) < 1e-10
    return int(round(total))


full_group = group(rotations, shifts)
n_none = lifshitz_count(group([unit], shifts[:1]))
n_trans = lifshitz_count(group([unit], shifts))
n_inversion = lifshitz_count(group([unit, -unit], shifts[:1]))
n_polar = lifshitz_count(group(polar, shifts[:1]))
n_polar_trans = lifshitz_count(group(polar, shifts))
n_full = lifshitz_count(full_group)
assert (n_none, n_trans, n_inversion) == (9, 0, 0)
assert (n_polar, n_polar_trans, n_full) == (1, 0, 0)
translation_signs = [np.diag(represent(unit, t)).astype(int)
                     for t in shifts[1:]]

# Twofold rotations fix Q but leave no gradient component invariant, so
# one-gradient terms in Q alone vanish at every order in the cubic parent.
twofold = [R for R in rotations
           if np.count_nonzero(R - np.diag(np.diag(R))) == 0
           and np.linalg.det(R) > 0]
assert len(twofold) == 4
assert all(np.allclose(represent(R, shifts[0]), unit) for R in twofold)
assert np.allclose(sum(twofold), 0)

# A quartic one-gradient term is allowed once a field along z is present.
rng = np.random.default_rng(7)
Qtest, Gtest = rng.normal(size=3), rng.normal(size=(3, 3))


def quartic_term(Q, G):
    return (Q[0]**2 + Q[1]**2) * 2 * Q[2] * G[2, 2]


reference = quartic_term(Qtest, Gtest)
assert all(np.isclose(quartic_term(M @ Qtest, M @ Gtest @ R.T), reference)
           for R, M in group(polar, shifts))
assert any(not np.isclose(quartic_term(M @ Qtest, M @ Gtest @ R.T), reference)
           for R, M in full_group)

# ---------- variational test of total derivatives ----------
z = sp.symbols('z')
c0 = sp.symbols('c0')
q1, q2, cz = [sp.Function(name)(z) for name in ('q1', 'q2', 'c')]


def variation(density, field):
    slope = sp.diff(field, z)
    return sp.simplify(sp.diff(density, field)
                       - sp.diff(sp.diff(density, slope), z))


assert variation(c0 * q1 * q1.diff(z), q1) == 0
assert sp.simplify(variation(cz * q1 * q1.diff(z), q1)
                   + cz.diff(z) * q1) == 0
assert variation(q1 * q2.diff(z) - q2 * q1.diff(z), q1) != 0
assert variation(q1**2 * (q2**2).diff(z), q1) != 0

# ---------- random lattice: translation symmetry only ----------
phi = {}
for T in product((-1, 0, 1), repeat=3):
    minus = tuple(-v for v in T)
    if minus in phi:
        phi[T] = phi[minus].T
    else:
        block = rng.normal(size=(9, 9))
        phi[T] = (block + block.T) / 2 if T == (0, 0, 0) else block


def random_lowest(kappa):
    D = sum(F * np.exp(1j * np.dot(kappa, T)) for T, F in phi.items())
    return np.linalg.eigvalsh(D)[0]


def slope_size(kappa, step=1e-4):
    return np.linalg.norm([(random_lowest(kappa + step * e)
                            - random_lowest(kappa - step * e)) / (2 * step)
                           for e in unit])


kappa_X = np.array([0, np.pi, np.pi])
slope_X = slope_size(kappa_X)
slope_mid = slope_size(kappa_X / 2)
assert slope_X < 1e-7 and slope_mid > 0.05

arm_parity = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])


def winding_energy(arm1, arm2, v1, v2, background, N=32):
    """Part of the energy per cell that is odd in the sense of winding."""
    n = np.stack(np.meshgrid(np.arange(N), [0, 1], [0, 1],
                             indexing='ij'), axis=-1)
    sign = [(-1.0)**(n @ parity) for parity in arm_parity]
    theta = 2 * np.pi * n[..., 0] / N
    energies = []
    for sense in (1, -1):
        u = ((sign[arm1] * np.cos(theta))[..., None] * v1
             + sense * (sign[arm2] * np.sin(theta))[..., None] * v2)
        energy = 0.0
        for T, F in phi.items():
            back = tuple(-v for v in T)
            u_next = np.roll(u, back, axis=(0, 1, 2))
            s_next = np.roll(sign[2], back, axis=(0, 1, 2))
            weight = 1 + background * (sign[2] + s_next) / 2
            energy += 0.5 * np.sum(weight * np.sum((u @ F) * u_next, axis=-1))
        energies.append(energy / (4 * N))
    return (energies[0] - energies[1]) / 2


v1, v2 = [v / np.linalg.norm(v) for v in rng.normal(size=(2, 9))]
w_cross = winding_energy(0, 1, v1, v2, 0.0)
w_same = winding_energy(0, 0, v1, v1, 0.0)
w_two_modes = winding_energy(0, 0, v1, v2, 0.0)
w_broken = winding_energy(0, 1, v1, v2, 0.3)
w_broken_short = winding_energy(0, 1, v1, v2, 0.3, N=16)
assert abs(w_cross) < 1e-12 and abs(w_same) < 1e-12
assert abs(w_two_modes) > 1e-5 and abs(w_broken) > 1e-5
assert abs(w_broken_short / w_broken - 2) < 0.05   # linear in wave number

# ---------- fluorite spring model in the regime of hafnia ----------
a = 5.1
h = a / 2
L_HfO, T_HfO, L_OO, T_OO = 6.0, 3.0, 3.0, -2.3
beta = 27.0
basis = a / 4 * np.array([[0, 0, 0], [1, 1, 1], [-1, -1, -1]])
primitive = h * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
bonds = []
for i, j in product(range(3), repeat=2):
    for n in product(range(-2, 3), repeat=3):
        d = basis[j] + np.array(n) @ primitive - basis[i]
        r = np.linalg.norm(d)
        if (i == 0) != (j == 0) and abs(r - np.sqrt(3) * a / 4) < 1e-6:
            lon, tra = L_HfO, T_HfO
        elif i > 0 and j > 0 and abs(r - h) < 1e-6:
            lon, tra = L_OO, T_OO
        else:
            continue
        axis = np.outer(d, d) / r**2
        bonds.append((i, j, d, lon * axis + tra * (unit - axis)))
assert len(bonds) == 28


def force_matrix(k):
    D = np.zeros((9, 9), complex)
    for i, j, d, K in bonds:
        D[3*i:3*i+3, 3*i:3*i+3] += K
        D[3*i:3*i+3, 3*j:3*j+3] -= K * np.exp(1j * np.dot(k, d))
    return D


def lowest(k):
    return np.linalg.eigvalsh(force_matrix(k))[0]


kX = 2 * np.pi / a * np.array([0, 0, 1.0])
values, vectors = np.linalg.eigh(force_matrix(kX))
lam, next_value = values[:2]
assert np.isclose(lam, 4 * (L_HfO + 2 * T_HfO) / 3 + 8 * T_OO)
assert next_value - lam > 0.1
assert np.isclose(np.sum(abs(vectors[[5, 8], 0])**2), 1)   # oxygen along z
dq = 0.01
slopes, stiff = [], []
for e in unit:
    up, down = lowest(kX + dq * e), lowest(kX - dq * e)
    slopes.append((up - down) / (2 * dq))
    stiff.append((up + down - 2 * lam) / (2 * dq**2))
g_perp, g_par = -T_OO * h**2, L_OO * h**2
assert np.max(np.abs(slopes)) < 1e-8
assert np.allclose(stiff, [g_perp, g_perp, g_par], rtol=1e-3)
scan = min(lowest(2 * np.pi / a * np.array(m) / 6)
           for m in product(range(7), repeat=3))
assert scan > lam - 1e-9

u0 = np.sqrt(-lam / beta)
well_fu = 2 * lam**2 / (4 * beta)

# ---------- domain wall and film: relaxed layer amplitudes ----------
layers = 40
difference = (np.eye(layers, k=1) - np.eye(layers))[:-1] / h
average = (np.eye(layers, k=1) + np.eye(layers))[:-1] / 2


def relax(Q, c):
    K = (lam * np.eye(layers) + g_perp * difference.T @ difference
         + c * (average.T @ difference + difference.T @ average))
    for _ in range(60):
        force = K @ Q + beta * Q**3
        if np.max(np.abs(force)) < 1e-12:
            break
        Q = Q - np.linalg.solve(K + np.diag(3 * beta * Q**2), force)
    assert np.max(np.abs(K @ Q + beta * Q**3)) < 1e-10
    return Q, 0.5 * Q @ K @ Q + beta / 4 * np.sum(Q**4)


xi = np.sqrt(2 * g_perp / -lam)
position = h * (np.arange(layers) - (layers - 1) / 2)
film, film_energy = relax(np.full(layers, u0), 0.0)
wall, wall_total = relax(u0 * np.tanh(position / xi), 0.0)
assert wall[0] < -0.9 * u0 and wall[-1] > 0.9 * u0
wall_chain = (wall_total - film_energy) / h**2
wall_cont = (2 * np.sqrt(2) / 3 * np.sqrt(g_perp) * (-lam)**1.5
             / beta / h**3)
assert abs(wall_chain / wall_cont - 1) < 0.05   # lattice discreteness
c_same = 1.0
film_c, _ = relax(np.full(layers, u0), c_same)
change = np.abs(film_c - film) / u0
middle_change = np.max(change[15:25])
surface_change = max(change[0], change[-1])
assert middle_change < 1e-6 and surface_change > 0.01
decay = np.sqrt(g_perp / (-2 * lam))

# ---------- what a forbidden cross-arm term would do ----------
sigma = 1.0
N = 369
step = np.roll(np.eye(N), 1, axis=1)
kernel = lam * np.eye(N) + g_perp / h**2 * (2 * np.eye(N) - step - step.T)
cross = sigma / h * (step - step.T)
ring = np.block([[kernel, cross], [cross.T, kernel]])
ring_values, ring_vectors = np.linalg.eigh(ring)
lowering = lam - ring_values[0]
harmonic = np.argmax(np.abs(np.fft.rfft(ring_vectors[:N, 0])))
period_ring = N * h / harmonic
period = 2 * np.pi * g_perp / sigma
assert abs(lowering / (sigma**2 / g_perp) - 1) < 0.02
assert abs(period_ring / period - 1) < 0.03
assert np.isclose(np.linalg.eigvalsh(kernel)[0], lam)

# ---------- sizes of neglected effects ----------
# The polar shift below is that of the cubic spring model, which has no Coulomb
# forces; the permittivity of hafnia implies a shift several times larger.
temperature = 300.0
mass = 16.0 * sc.atomic_mass
grid = 2 * np.pi * (np.arange(20) + 0.5) / 20
X, Y, Z = np.meshgrid(grid, grid, grid, indexing='ij')
curvature = (-2 * lam - 2 * T_OO * (2 - np.cos(X) - np.cos(Y))
             + 2 * L_OO * (1 - np.cos(Z)))
omega = np.sqrt(curvature * sc.e / sc.angstrom**2 / mass)
u_square = np.mean(sc.hbar / (2 * mass * omega)
                   / np.tanh(sc.hbar * omega / (2 * sc.k * temperature)))
u_square /= sc.angstrom**2
thermal_ratio = 3 * beta * u_square / -lam
field_MV_cm, charge = 2.0, 2.5
field = field_MV_cm * 1e8 * sc.angstrom                  # V per angstrom
D0 = force_matrix(np.zeros(3)).real
polar_stiffness = D0[3, 3] + D0[3, 6]
polar_shift = charge * field / polar_stiffness

# ---------- printed results ----------
for t, s in zip(shifts[1:], translation_signs):
    print("signs of (Qx,Qy,Qz) under shift", t, "a:", s)
print("Lifshitz terms, no symmetry:", n_none)
print("Lifshitz terms, translations only:", n_trans)
print("Lifshitz terms, inversion only:", n_inversion)
print("Lifshitz terms, C4v without translations:", n_polar)
print("Lifshitz terms, C4v with translations:", n_polar_trans)
print("Lifshitz terms, full cubic group:", n_full)
print(f"random lattice, slope at X: {slope_X:.1e} eV/A^2 per rad")
print(f"random lattice, slope halfway to X: {slope_mid:.3f} eV/A^2 per rad")
print(f"winding energy, cross-arm: {w_cross:.1e} eV/cell at 1 A")
print(f"winding energy, one mode on one arm: {w_same:.1e} eV/cell at 1 A")
print(f"winding energy, two modes on one arm: {w_two_modes:.5f} eV/cell at 1 A")
print(f"winding energy, cross-arm, k_z background: {w_broken:.5f} eV/cell at 1 A")
print(f"same, ratio on doubling the wave number: {w_broken_short/w_broken:.3f}")
print(f"cell edge a: {a:.2f} A; oxygen spacing h: {h:.2f} A")
print(f"Hf-O springs L, T: {L_HfO:.1f}, {T_HfO:.1f} eV/A^2")
print(f"O-O springs L', T': {L_OO:.1f}, {T_OO:.1f} eV/A^2")
print(f"quartic coefficient beta: {beta:.1f} eV/A^4")
print(f"X-mode coefficient lambda: {lam:.3f} eV/A^2")
print(f"next eigenvalue at X: {next_value:.3f} eV/A^2")
print(f"largest slope of the X branch: {np.max(np.abs(slopes)):.1e} eV/A")
print(f"stiffness g_perp: {g_perp:.2f} eV; from matrix: {stiff[0]:.2f} eV")
print(f"stiffness g_par: {g_par:.2f} eV; from matrix: {stiff[2]:.2f} eV")
print(f"equilibrium amplitude u0: {u0:.3f} A")
print(f"well depth: {well_fu:.4f} eV per formula unit")
print(f"wall tanh length: {xi:.2f} A")
print(f"wall energy, continuum: {wall_cont:.5f} eV/A^2")
print(f"wall energy, lattice: {wall_chain:.5f} eV/A^2")
print(f"continuum error of wall energy: {100*(wall_cont/wall_chain-1):.2f} %")
print(f"film thickness: {layers*h/10:.1f} nm")
print(f"same-arm coefficient c: {c_same:.1f} eV/A")
print(f"largest surface change from c, end layers at bulk lambda: {100*surface_change:.2f} % of u0")
print(f"mid-film change from c: {100*middle_change:.1e} % of u0")
print(f"surface decay length: {decay/10:.3f} nm")
print(f"fictitious cross-arm sigma: {sigma:.1f} eV/A")
print(f"its modulation period: {period:.1f} A = {period/10:.2f} nm")
print(f"period on the ring, limited to whole fractions of its length: {period_ring/10:.2f} nm")
print(f"lowering of lambda, formula: {sigma**2/g_perp:.4f} eV/A^2")
print(f"lowering of lambda, ring: {lowering:.4f} eV/A^2")
print(f"temperature: {temperature:.0f} K; oxygen rms: {np.sqrt(u_square):.3f} A")
print(f"fluctuation shift of lambda: {100*thermal_ratio:.1f} % of |lambda|")
print(f"field: {field_MV_cm:.1f} MV/cm; rough oxygen charge: {charge:.1f} e")
print(f"polar stiffness per oxygen: {polar_stiffness:.1f} eV/A^2")
print(f"polar shift in the cubic spring model: {polar_shift:.4f} A; over u0: {100*polar_shift/u0:.2f} %")
print("all tests passed")
```

It prints:

```
signs of (Qx,Qy,Qz) under shift [0.  0.5 0.5] a: [ 1 -1 -1]
signs of (Qx,Qy,Qz) under shift [0.5 0.  0.5] a: [-1  1 -1]
signs of (Qx,Qy,Qz) under shift [0.5 0.5 0. ] a: [-1 -1  1]
Lifshitz terms, no symmetry: 9
Lifshitz terms, translations only: 0
Lifshitz terms, inversion only: 0
Lifshitz terms, C4v without translations: 1
Lifshitz terms, C4v with translations: 0
Lifshitz terms, full cubic group: 0
random lattice, slope at X: 0.0e+00 eV/A^2 per rad
random lattice, slope halfway to X: 3.859 eV/A^2 per rad
winding energy, cross-arm: 0.0e+00 eV/cell at 1 A
winding energy, one mode on one arm: 0.0e+00 eV/cell at 1 A
winding energy, two modes on one arm: 0.65091 eV/cell at 1 A
winding energy, cross-arm, k_z background: 0.20117 eV/cell at 1 A
same, ratio on doubling the wave number: 1.962
cell edge a: 5.10 A; oxygen spacing h: 2.55 A
Hf-O springs L, T: 6.0, 3.0 eV/A^2
O-O springs L', T': 3.0, -2.3 eV/A^2
quartic coefficient beta: 27.0 eV/A^4
X-mode coefficient lambda: -2.400 eV/A^2
next eigenvalue at X: 6.800 eV/A^2
largest slope of the X branch: 2.7e-13 eV/A
stiffness g_perp: 14.96 eV; from matrix: 14.95 eV
stiffness g_par: 19.51 eV; from matrix: 19.51 eV
equilibrium amplitude u0: 0.298 A
well depth: 0.1067 eV per formula unit
wall tanh length: 3.53 A
wall energy, continuum: 0.03028 eV/A^2
wall energy, lattice: 0.02967 eV/A^2
continuum error of wall energy: 2.05 %
film thickness: 10.2 nm
same-arm coefficient c: 1.0 eV/A
largest surface change from c, end layers at bulk lambda: 6.08 % of u0
mid-film change from c: 1.1e-08 % of u0
surface decay length: 0.177 nm
fictitious cross-arm sigma: 1.0 eV/A
its modulation period: 94.0 A = 9.40 nm
period on the ring, limited to whole fractions of its length: 9.41 nm
lowering of lambda, formula: 0.0669 eV/A^2
lowering of lambda, ring: 0.0664 eV/A^2
temperature: 300 K; oxygen rms: 0.047 A
fluctuation shift of lambda: 7.5 % of |lambda|
field: 2.0 MV/cm; rough oxygen charge: 2.5 e
polar stiffness per oxygen: 16.0 eV/A^2
polar shift in the cubic spring model: 0.0031 A; over u0: 1.05 %
all tests passed
```
